# Short-range screened hybrids: gap opening in a model chain, unrepaired H2+ dissociation and potential tails: a numerical check

```python
"""
Result under test: a short-range (SR) hybrid, which mixes a fraction MIX of
exact exchange with kernel erfc(OMEGA r)/r into a semilocal functional,
  * opens the gap of a bond-alternating model chain (fixed density matrix, change
    of semilocal exchange taken as an equal shift of both bands) by
    MIX * sum_m w_m v_SR(R_m), w_m = bond-order weights, v_SR = two-centre integral,
  * keeps the full 1/(4R) tail of stretched H2+ and most of its limit error,
  * has an exchange potential that decays faster than any power of 1/r.
Hartree atomic units. Site density: exp(-2r)/pi. LR = long range = erf kernel.
OMEGA is that of the SR hybrid; the LC-wPBE run uses its own value, 0.4.
"""
import numpy as np
from scipy.special import erfc, spherical_jn
from scipy.integrate import quad
from scipy.constants import physical_constants
from pyscf import gto, dft

MIX, OMEGA = 0.25, 0.11
EV = physical_constants["Hartree energy in eV"][0]
node, weight = np.polynomial.legendre.leggauss(400)
node, weight = 0.5 * (node + 1), 0.5 * weight      # rule on [0, 1]


# ---------- attenuated two-centre integrals of 1s densities ----------
def j_full(distance):
    R = np.asarray(distance, float)
    safe = np.where(R > 0, R, 1.0)
    value = 1/safe - np.exp(-2*safe)*(1/safe + 11/8 + 3*safe/4 + safe**2/6)
    return np.where(R > 0, value, 5/8)


def j_long(distance, omega=OMEGA):
    R = np.asarray(distance, float)
    q = 12 * omega * node
    form = (1 + q**2/4)**-4 * np.exp(-q**2/(4*omega**2))
    bessel = np.sinc(R[..., None] * q / np.pi)
    return 2/np.pi * 12*omega * (bessel * form) @ weight


def j_short(distance, omega=OMEGA):
    return j_full(distance) - j_long(distance, omega)


def sr_potential(radius, omega=OMEGA, kappa=2.0):
    """Integral of density times erfc kernel, by shells around the field point."""
    r = np.asarray(radius, float)[..., None]

    def h(t):
        return np.exp(-kappa*t) * (t/kappa + 1/kappa**2)

    inner, outer = r*node, r + 20*node
    part_in = r[..., 0]*((erfc(omega*inner)*(h(r-inner)-h(r+inner))) @ weight)
    part_out = 20*((erfc(omega*outer)*(h(outer-r)-h(r+outer))) @ weight)
    return kappa**3/(4*r[..., 0]) * (part_in + part_out)


# real-space double integration at R = 4 against the Fourier result
xt, wt = np.polynomial.legendre.leggauss(60)
t = 8*(xt + 1)
grid_t, grid_c = np.meshgrid(t, xt, indexing="ij")
field_r = np.sqrt(16 + grid_t**2 + 8*grid_t*grid_c)
direct = np.sum(8*wt[:, None]*wt[None, :]*2*grid_t**2*np.exp(-2*grid_t)
                * sr_potential(field_r))
assert abs(direct - j_short(4.0)) < 1e-5

# far exponential law, tested where it is reached early (omega = 0.5)
om, kap, far = 0.5, 2.0, 12.0
big = np.exp(kap**2/(4*om**2))
G = 4*np.pi*(big - 1)/kap**2
dG = 4*np.pi*(big/(2*om**2*kap) - 2*(big - 1)/kap**3)
law = kap**3/(8*np.pi)*np.exp(-kap*far)*(G - dG/far)
law_ratio = float(sr_potential(far, om, kap)/law)
assert abs(law_ratio - 1) < 1e-4


# ---------- SR exchange of the fully spin-polarized electron gas ----------
def attenuation(kf, omega=OMEGA):
    """Return F and dF/dln(kf)."""
    y = (node*np.asarray(kf, float)[..., None]/omega)**2
    overlap = 1 - 1.5*node + 0.5*node**3
    return (8/3*(-np.expm1(-y)*overlap) @ weight,
            8/3*(2*y*np.exp(-y)*overlap) @ weight)


def fermi(n):
    return (6*np.pi**2*np.asarray(n, float))**(1/3)


def lsda_density(n, short):
    kf = fermi(n)
    return -3*kf/(4*np.pi)*n*(attenuation(kf)[0] if short else 1.0)


def lsda_potential(n, short):
    kf = fermi(n)
    F, dF = attenuation(kf) if short else (1.0, 0.0)
    return -3*kf/(4*np.pi)*(4*F/3 + dF/3)


hole = quad(lambda y: 9*spherical_jn(1, y)**2/y*erfc(0.3*y), 1e-9, 25,
            limit=200)[0]/(9/4)
assert abs(hole - attenuation(OMEGA/0.3)[0]) < 1e-6
step = 1e-5
slope = (lsda_density(0.05+step, True)-lsda_density(0.05-step, True))/(2*step)
assert abs(slope - lsda_potential(0.05, True)) < 1e-6
assert abs(attenuation(1e-3)[0]/(1e-6/(9*OMEGA**2)) - 1) < 1e-3

# frozen-density error of the H2+ limit, split by range
r = 30*node
n1s = np.exp(-2*r)/np.pi
vol = 30*weight*4*np.pi*r**2


def limit_error(short):
    coulomb = float(j_short(0.0) if short else j_full(0.0))

    def self_error(charge):
        return (charge**2*coulomb/2
                + np.sum(vol*lsda_density(charge*n1s, short)))

    return 2*self_error(0.5) - self_error(1.0)


d_full, d_short = limit_error(False), limit_error(True)
d_long = d_full - d_short
d_estimate = -OMEGA/(2*np.sqrt(np.pi))
assert abs(d_long/d_estimate - 1) < 0.25
d_hybrid = d_full - MIX*d_short
assert d_full < d_hybrid < (1-MIX)*d_full < 0

print("mixing a =", MIX, "; omega =", OMEGA, "1/bohr")
print("Two-centre integrals (hartree): R/bohr, J, J_SR, J_LR")
for R in (0.0, 4.0, 5.0, 10.0, 20.0):
    print(f"  {R:4.0f} {j_full(R):.6f} {j_short(R):.3e} {j_long(R):.6f}")
print(f"J_SR(4) by real-space integration: {direct:.6f} hartree")
print("Frozen-density LSDA-exchange limit error of H2+ (hartree)")
print(f"  D {d_full:.5f}, D_SR {d_short:.5f}, D_LR {d_long:.5f}")
print(f"  estimate of D_LR {d_estimate:.5f}; SR hybrid {d_hybrid:.5f}")

# ---------- self-consistent H2+ ----------


def run_scf(xc, distance=None):
    if distance is None:
        mol = gto.M(atom="H 0 0 0", spin=1, basis="cc-pvtz", verbose=0)
    else:
        mol = gto.M(atom=f"H 0 0 {-distance/2}; H 0 0 {distance/2}",
                    unit="Bohr", charge=1, spin=1, basis="cc-pvtz",
                    symmetry=True, verbose=0)
    mf = dft.UKS(mol)
    mf.xc = xc
    mf.grids.level = 4
    mf.conv_tol = 1e-9
    mf.max_cycle = 100
    if distance is not None:
        mf.irrep_nelec = {"A1g": (1, 0)}
    energy = mf.kernel()
    assert mf.converged
    return energy


near_R, far_R = 20.0, 30.0
tail, limit = {}, {}
print("H2+, SCF, cc-pVTZ, R = 20 and 30 bohr")
print("  method: tail coefficient C of C/R; limit error/hartree, eV")
for label, xc in (("PBE", "PBE"), ("PBE0", "PBE0"), ("HSE06", "HSE06"),
                  ("LC-wPBE", "HYB_GGA_XC_LC_WPBE"), ("HF", "HF")):
    e_near, e_far, e_atom = run_scf(xc, near_R), run_scf(xc, far_R), run_scf(xc)
    tail[label] = (e_near - e_far)/(1/near_R - 1/far_R)
    limit[label] = e_far - tail[label]/far_R - e_atom
    print(f"  {label:8s} {tail[label]:.4f} {limit[label]:.5f}"
          f" {limit[label]*EV:.3f}")
    if label == "HSE06":
        predicted = 0.25*(j_full(near_R) - j_full(far_R)
                          - MIX*(j_short(near_R) - j_short(far_R)))
        assert abs(e_near - e_far - predicted) < 4e-5
        print(f"  HSE06 E(20)-E(30): SCF {e_near-e_far:.6f},"
              f" integrals {predicted:.6f} hartree")
assert abs(tail["PBE"] - 0.25) < 0.004
assert abs(tail["PBE0"] - (1-MIX)/4) < 0.004
assert abs(tail["LC-wPBE"]) < 0.004 and abs(tail["HF"]) < 0.004
assert abs(limit["HF"]) < 1e-4
assert limit["PBE"] < limit["HSE06"] < limit["PBE0"] < 0
print(f"  HSE06/PBE limit error ratio {limit['HSE06']/limit['PBE']:.3f}")

# ---------- exchange potential of the 1s density ----------
print("Exchange potentials, 1s density (hartree)")
print("  r/bohr, exact, SR exact part, -erfc/r, LSDA, SR hybrid")
for radius in (5.0, 10.0, 20.0, 40.0, 60.0):
    density = np.exp(-2*radius)/np.pi
    v_sr = -float(sr_potential(radius))
    v_lsda = float(lsda_potential(density, False))
    v_hyb = v_lsda + MIX*(v_sr - float(lsda_potential(density, True)))
    exact = -(1/radius - np.exp(-2*radius)*(1 + 1/radius))
    print(f"  {radius:3.0f} {exact:.5f} {v_sr:.3e}"
          f" {-erfc(OMEGA*radius)/radius:.3e} {v_lsda:.3e} {v_hyb:.3e}")
far_ratio = v_hyb/v_lsda
assert abs(far_ratio - 1) < 1e-2
print(f"  SR hybrid/LSDA at 60 bohr: {far_ratio:.5f}")
print(f"  crossover kappa/(2 omega^2): {2/(2*OMEGA**2):.1f} bohr")
print(f"  far law test, omega 0.5, r 12: ratio {law_ratio:.7f}")

# ---------- gap of a bond-alternating chain in a bulk crystal ----------
t_strong, t_weak, bond_strong, bond_weak, cells = 0.06, 0.04, 4.0, 5.0, 100
lam = 0.6
period = bond_strong + bond_weak
size = 2*cells
position = np.repeat(np.arange(cells)*period, 2)
position[1::2] += bond_strong
sep = np.abs(position[:, None] - position[None, :])
sep = np.minimum(sep, cells*period - sep)
h0 = np.zeros((size, size))
for i in range(size):
    j = (i + 1) % size
    h0[i, j] = h0[j, i] = -(t_strong if i % 2 == 0 else t_weak)
level, orbital = np.linalg.eigh(h0)
rho = orbital[:, :cells] @ orbital[:, :cells].T
gap0 = level[cells] - level[cells-1]
assert abs(gap0 - 2*(t_strong - t_weak)) < 1e-10

k = 2*np.pi*np.arange(4000)/4000
f = t_strong + t_weak*np.exp(-1j*k)
m = np.arange(-cells//2, cells//2)
bond_order = 0.5*np.array([np.mean(f/abs(f)*np.exp(-1j*k*mm)).real for mm in m])
w_bond = 2*(-1.0)**m*bond_order
R_bond = np.abs(m*period + bond_strong)
assert abs(w_bond.sum() - 1) < 1e-6


def screened(R, eps):
    return j_full(R)*(1/eps + (1-1/eps)*np.exp(-lam*R))


def opening(kernel, fraction):
    """Gap change by diagonalization, checked against the weighted sum."""
    e = np.linalg.eigvalsh(h0 - fraction*rho*kernel(sep))
    direct_change = e[cells] - e[cells-1] - gap0
    assert abs(direct_change - fraction*np.sum(w_bond*kernel(R_bond))) < 1e-6
    return direct_change


s_sr, s_global = opening(j_short, MIX), opening(j_full, MIX)
s_hf = opening(j_full, 1.0)
print("Chain: bonds", bond_strong, bond_weak, "bohr; hoppings",
      t_strong, t_weak, "hartree")
print(f"  screening lambda {lam} 1/bohr; cells {cells}")
print(f"  semilocal gap {gap0:.5f} hartree = {gap0*EV:.3f} eV")
for mm in (0, -1, 1):
    pick = np.where(m == mm)[0][0]
    print(f"  weight at R = {R_bond[pick]:.0f} bohr: {w_bond[pick]:.4f}")
print("  gap openings (hartree, eV)")
for label, value in (("SR hybrid", s_sr), ("global hybrid", s_global),
                     ("full exchange", s_hf)):
    print(f"  {label:14s} {value:.5f} {value*EV:.3f}")
print(f"  global minus SR {(s_global-s_sr)*EV:.3f} eV;"
      f" a*2*omega/sqrt(pi) {MIX*2*OMEGA/np.sqrt(np.pi)*EV:.3f} eV")
print("  eps: missing gap; errors semilocal, SR, global, full (eV)")
for eps in (2.0, 12.0, 100.0):
    need = opening(lambda R: screened(R, eps), 1.0)
    assert 0 < s_sr < 2*need and abs(s_sr - need) < need
    if eps >= 12:
        assert abs(s_sr - need) < abs(s_global - need) < abs(s_hf - need)
    errors = [(s - need)*EV for s in (0.0, s_sr, s_global, s_hf)]
    print(f"  {eps:4.0f}: {need*EV:.3f}; "
          + " ".join(f"{e:+.3f}" for e in errors))

print("finished without a failed check")
```

It prints:

```
mixing a = 0.25 ; omega = 0.11 1/bohr
Two-centre integrals (hartree): R/bohr, J, J_SR, J_LR
     0 0.625000 5.038e-01 0.121247
     4 0.247554 1.334e-01 0.114174
     5 0.199569 8.905e-02 0.110522
    10 0.100000 1.287e-02 0.087133
    20 0.050000 1.193e-04 0.049881
J_SR(4) by real-space integration: 0.133380 hartree
Frozen-density LSDA-exchange limit error of H2+ (hartree)
  D -0.10095, D_SR -0.07231, D_LR -0.02864
  estimate of D_LR -0.03103; SR hybrid -0.08288
H2+, SCF, cc-pVTZ, R = 20 and 30 bohr
  method: tail coefficient C of C/R; limit error/hartree, eV
  PBE      0.2500 -0.10656 -2.900
  PBE0     0.1874 -0.07861 -2.139
  HSE06    0.2495 -0.08610 -2.343
  HSE06 E(20)-E(30): SCF 0.004159, integrals 0.004159 hartree
  LC-wPBE  -0.0003 -0.02424 -0.660
  HF       -0.0003 0.00001 0.000
  HSE06/PBE limit error ratio 0.808
Exchange potentials, 1s density (hartree)
  r/bohr, exact, SR exact part, -erfc/r, LSDA, SR hybrid
    5 -0.19995 -8.837e-02 -8.734e-02 -3.022e-02 -5.150e-02
   10 -0.10000 -1.242e-02 -1.198e-02 -1.078e-03 -4.184e-03
   20 -0.05000 -1.057e-04 -9.314e-05 -1.372e-06 -2.781e-05
   40 -0.02500 -2.060e-11 -1.223e-11 -2.222e-12 -7.373e-12
   60 -0.01667 -6.789e-22 -1.702e-22 -3.599e-18 -3.599e-18
  SR hybrid/LSDA at 60 bohr: 1.00005
  crossover kappa/(2 omega^2): 82.6 bohr
  far law test, omega 0.5, r 12: ratio 1.0000000
Chain: bonds 4.0 5.0 bohr; hoppings 0.06 0.04 hartree
  screening lambda 0.6 1/bohr; cells 100
  semilocal gap 0.04000 hartree = 1.088 eV
  weight at R = 4 bohr: 0.8773
  weight at R = 5 bohr: -0.3559
  weight at R = 13 bohr: 0.2713
  gap openings (hartree, eV)
  SR hybrid      0.02155 0.586
  global hybrid  0.04288 1.167
  full exchange  0.17151 4.667
  global minus SR 0.580 eV; a*2*omega/sqrt(pi) 0.844 eV
  eps: missing gap; errors semilocal, SR, global, full (eV)
     2: 2.554; -2.554 -1.967 -1.387 +2.114
    12: 0.792; -0.792 -0.206 +0.374 +3.875
   100: 0.482; -0.482 +0.104 +0.684 +4.185
finished without a failed check
```
